# Electronegativity after diluting the attaching gas in a recombination-controlled plasma: test program

```python
"""
Result under test: negative ions are made by attachment and lost by ion-ion
recombination. With alpha = n_minus/n_e, a D-fold dilution of the attaching
gas at fixed n_e and fixed attachment and recombination coefficients gives
    alpha_new = (sqrt(1 + 4*alpha*(1 + alpha)/D) - 1)/2.
For alpha = 9 and D = 10 this is about 2.5, not 0.9.
Symbols: n_e, n_plus, n_minus are electron, positive-ion and negative-ion
densities; K = k_att*n_gas/(k_rec*n_e). Densities are in cm^-3, rates in s^-1.
The parameters are rough values for a low-pressure halogen etching discharge.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq

alpha_start = 9.0
dilution = 10.0
pressure_torr = 0.02
gas_temperature = 500.0
electron_density = 1.0e10
k_rec = 5.0e-8
k_detach = 1.0e-8
wall_rate = 1.5e4
electron_temperature = 3.0
ionization_energy = 14.0

gas_density = (pressure_torr * constants.torr
               / (constants.k * gas_temperature) * 1e-6)
rec_rate = k_rec * electron_density
detach_rate = k_detach * electron_density


def diluted_alpha(alpha, factor):
    """Closed formula under test."""
    return (np.sqrt(1 + 4 * alpha * (1 + alpha) / factor) - 1) / 2


def balance_root(attachment, first_order=0.0, shape=1.0):
    """Numerical root of negative-ion production minus loss.
    shape is <alpha^2>/<alpha>^2 for a nonuniform profile."""
    def excess_loss(x):
        return rec_rate * x * (1 + shape * x) + first_order * x - attachment
    upper = attachment / (rec_rate + first_order) + 1
    return brentq(excess_loss, 0, upper, xtol=1e-13, rtol=1e-13)


def evolve(attachment, alpha_initial, ionization_initial, wall, detach=0.0):
    """Integrate three species, densities in units of the target n_e.
    A controller adjusts ionization until n_e returns to its target."""
    gain = 200 * rec_rate
    integral_gain = 2000 * rec_rate**2

    def rates(time, state):
        ne, positive, negative, control = state
        ionization = control + gain * (1 - ne)
        recombination = rec_rate * positive * negative
        detachment = detach * ne * negative
        return [(ionization - attachment - wall) * ne + detachment,
                (ionization - wall) * ne - recombination,
                attachment * ne - recombination - detachment,
                integral_gain * (1 - ne)]

    initial = [1.0, 1 + alpha_initial, alpha_initial, ionization_initial]
    solution = solve_ivp(rates, (0, 20 / rec_rate), initial,
                         method="LSODA", rtol=1e-10, atol=1e-12)
    assert solution.success
    ne, positive, negative, control = solution.y[:, -1]
    assert abs(ne - 1) < 1e-6
    assert abs(positive - ne - negative) < 1e-6
    return negative / ne, control + gain * (1 - ne)


# The attachment coefficient is fixed by the given initial electronegativity.
K_before = alpha_start * (1 + alpha_start)
k_att = K_before * k_rec * electron_density / gas_density
att_before = k_att * gas_density
att_after = att_before / dilution
K_after = att_after / rec_rate
alpha_new = diluted_alpha(alpha_start, dilution)
linear_guess = alpha_start / dilution
square_root_guess = alpha_start / np.sqrt(dilution)

# Time evolution reaches the initial state, then the diluted state.
alpha_check, ion_before = evolve(att_before, 1.0,
                                 0.8 * att_before + wall_rate, wall_rate)
assert abs(alpha_check - alpha_start) < 1e-5
alpha_ode, ion_after = evolve(att_after, alpha_start, ion_before, wall_rate)
alpha_no_wall, ion_no_wall = evolve(att_after, alpha_start, att_before, 0.0)
assert abs(alpha_ode - alpha_new) < 1e-5
assert abs(alpha_no_wall - alpha_new) < 1e-5
assert abs(ion_after / (att_after + wall_rate) - 1) < 1e-5
assert abs(ion_no_wall / att_after - 1) < 1e-5
assert round(alpha_new, 1) == 2.5
assert abs(alpha_ode - linear_guess) > 1

# Other starting values and dilutions, again by time evolution.
for alpha, factor in [(0.05, 10.0), (2.0, 4.0), (12.0, 3.0)]:
    attachment = rec_rate * alpha * (1 + alpha)
    result, unused = evolve(attachment / factor, alpha,
                            attachment + wall_rate, wall_rate)
    assert abs(result - diluted_alpha(alpha, factor)) < 1e-5

# Bounds and local exponent from numerical roots.
for alpha in [0.01, 0.5, 9.0, 300.0]:
    attachment = rec_rate * alpha * (1 + alpha)
    for factor in [1.5, 10.0, 100.0]:
        root = balance_root(attachment / factor)
        assert alpha / factor < root < alpha / np.sqrt(factor)
    step = 1e-4
    slope = (np.log(balance_root(attachment * np.exp(step)))
             - np.log(balance_root(attachment * np.exp(-step)))) / (2 * step)
    assert abs(slope - (1 + alpha) / (1 + 2 * alpha)) < 1e-6

# The linear guess is recovered when a first-order loss dominates.
strong_loss = 1e6 * rec_rate
strong_attachment = att_before + strong_loss * alpha_start
alpha_strong = balance_root(strong_attachment / dilution, strong_loss)
assert abs(alpha_strong - linear_guess) < 1e-4

# Rate mismatch at the linear guess, and the dilution that really gives it.
guess_recombination = rec_rate * linear_guess * (1 + linear_guess)
mismatch = att_after / guess_recombination
needed_dilution = brentq(
    lambda factor: balance_root(att_before / factor) - linear_guess, 1, 1000)
assert mismatch > 5
assert abs(diluted_alpha(alpha_start, needed_dilution) - linear_guess) < 1e-8

# Electron detachment, with the initial alpha again equal to the given value.
att_detach = att_before + detach_rate * alpha_start
alpha_detach = balance_root(att_detach / dilution, detach_rate)
ion_start = att_detach + wall_rate - detach_rate * alpha_start
alpha_detach_ode, unused = evolve(att_detach / dilution, alpha_start,
                                  ion_start, wall_rate, detach_rate)
assert abs(alpha_detach - alpha_detach_ode) < 1e-5
assert linear_guess < alpha_detach < alpha_new


def alpha_with_loss(loss):
    attachment = att_before + loss * alpha_start
    return balance_root(attachment / dilution, loss)


loss_for_two = brentq(lambda loss: alpha_with_loss(loss) - 2.0,
                      0, 100 * rec_rate)

# Parabolic negative-ion profile between plates, with uniform electrons.
# The profile is assumed to keep its shape on dilution. In a real discharge the
# negative ions can retreat into a core, which lowers the new mean alpha.
mean_profile = quad(lambda x: 1 - x**2, 0, 1)[0]
mean_square = quad(lambda x: (1 - x**2)**2, 0, 1)[0]
shape_factor = mean_square / mean_profile**2
att_profile = rec_rate * alpha_start * (1 + shape_factor * alpha_start)
alpha_profile = balance_root(att_profile / dilution, shape=shape_factor)

# Changed dissociation or rate coefficients enter through K.
alpha_half = balance_root(att_after / 2)
alpha_double = balance_root(att_after * 2)

# Arrhenius estimate at fixed total gas density, for a diluent that ionizes like
# the attaching gas and an unchanged wall loss per electron. The initial
# temperature is assumed, not derived from the ionization frequency. An inert
# diluent that is harder to ionize can make the temperature rise instead.
ion_ratio = ion_before / ion_after
temperature_after = 1 / (1 / electron_temperature
                         + np.log(ion_ratio) / ionization_energy)
assert temperature_after < electron_temperature

# Escape factor for a wall barrier of just one electron temperature.
ion_temperature = constants.k * gas_temperature / constants.e
escape_factor = np.exp(-electron_temperature / ion_temperature)
assert escape_factor < 1e-20

negative_before = alpha_start * electron_density
negative_after = alpha_ode * electron_density
positive_before = negative_before + electron_density
positive_after = negative_after + electron_density
negative_drop = negative_before / negative_after
positive_drop = positive_before / positive_after
assert abs(negative_drop * positive_drop - dilution) < 1e-4

print(f"Initial electronegativity: {alpha_start:.1f} (no unit)")
print(f"Dilution factor: {dilution:.1f} (no unit)")
print(f"Total pressure: {pressure_torr:.3f} Torr")
print(f"Attaching-gas pressure after: {pressure_torr/dilution:.4f} Torr")
print(f"Gas temperature: {gas_temperature:.0f} K")
print(f"Electron temperature, initial: {electron_temperature:.2f} eV")
print(f"Electron density: {electron_density:.2e} cm^-3")
print(f"Attaching-gas density before: {gas_density:.3e} cm^-3")
print(f"Attaching-gas density after: {gas_density/dilution:.3e} cm^-3")
print(f"Recombination coefficient: {k_rec:.2e} cm^3/s")
print(f"Implied attachment coefficient: {k_att:.3e} cm^3/s")
print(f"K before: {K_before:.3f} (no unit)")
print(f"K after: {K_after:.3f} (no unit)")
print(f"New electronegativity, formula: {alpha_new:.4f} (no unit)")
print(f"New electronegativity, time evolution: {alpha_ode:.4f} (no unit)")
print(f"Same without wall loss: {alpha_no_wall:.4f} (no unit)")
print(f"Linear guess: {linear_guess:.4f} (no unit)")
print(f"Square-root guess: {square_root_guess:.4f} (no unit)")
print(f"Negative-ion density before: {negative_before:.3e} cm^-3")
print(f"Negative-ion density after: {negative_after:.3e} cm^-3")
print(f"Positive-ion density before: {positive_before:.3e} cm^-3")
print(f"Positive-ion density after: {positive_after:.3e} cm^-3")
print(f"Negative-ion reduction factor: {negative_drop:.3f} (no unit)")
print(f"Positive-ion reduction factor: {positive_drop:.3f} (no unit)")
print(f"Attachment/recombination at linear guess: {mismatch:.3f} (no unit)")
print(f"Dilution needed for linear guess: {needed_dilution:.2f} (no unit)")
print(f"Attachment frequency before: {att_before:.3e} s^-1")
print(f"Attachment frequency after: {att_after:.3e} s^-1")
print(f"Wall-loss frequency per electron, held fixed: {wall_rate:.3e} s^-1")
print(f"Ionization frequency before: {ion_before:.3e} s^-1")
print(f"Ionization frequency after: {ion_after:.3e} s^-1")
print(f"Local exponent before: "
      f"{(1+alpha_start)/(1+2*alpha_start):.4f} (no unit)")
print(f"Local exponent after: "
      f"{(1+alpha_new)/(1+2*alpha_new):.4f} (no unit)")
print(f"Result with dominant first-order loss: {alpha_strong:.4f} (no unit)")
print(f"Electron-detachment coefficient: {k_detach:.2e} cm^3/s")
print(f"Electron-detachment frequency: {detach_rate:.2f} s^-1")
print(f"New alpha with electron detachment: {alpha_detach:.4f} (no unit)")
print(f"First-order loss giving new alpha 2: {loss_for_two:.1f} s^-1")
print(f"Parabolic-profile factor: {shape_factor:.4f} (no unit)")
print(f"New mean alpha if profile keeps its shape: {alpha_profile:.4f} (no unit)")
print(f"New alpha if K after is halved: {alpha_half:.4f} (no unit)")
print(f"New alpha if K after is doubled: {alpha_double:.4f} (no unit)")
print(f"Effective ionization energy: {ionization_energy:.1f} eV")
print(f"Electron temperature after, if diluent ionizes alike: {temperature_after:.2f} eV")
print(f"Negative-ion temperature: {ion_temperature:.4f} eV")
print(f"Negative-ion wall escape factor: {escape_factor:.2e} (no unit)")
print("success")
```

Output:

```
Initial electronegativity: 9.0 (no unit)
Dilution factor: 10.0 (no unit)
Total pressure: 0.020 Torr
Attaching-gas pressure after: 0.0020 Torr
Gas temperature: 500 K
Electron temperature, initial: 3.00 eV
Electron density: 1.00e+10 cm^-3
Attaching-gas density before: 3.863e+14 cm^-3
Attaching-gas density after: 3.863e+13 cm^-3
Recombination coefficient: 5.00e-08 cm^3/s
Implied attachment coefficient: 1.165e-10 cm^3/s
K before: 90.000 (no unit)
K after: 9.000 (no unit)
New electronegativity, formula: 2.5414 (no unit)
New electronegativity, time evolution: 2.5414 (no unit)
Same without wall loss: 2.5414 (no unit)
Linear guess: 0.9000 (no unit)
Square-root guess: 2.8460 (no unit)
Negative-ion density before: 9.000e+10 cm^-3
Negative-ion density after: 2.541e+10 cm^-3
Positive-ion density before: 1.000e+11 cm^-3
Positive-ion density after: 3.541e+10 cm^-3
Negative-ion reduction factor: 3.541 (no unit)
Positive-ion reduction factor: 2.824 (no unit)
Attachment/recombination at linear guess: 5.263 (no unit)
Dilution needed for linear guess: 52.63 (no unit)
Attachment frequency before: 4.500e+04 s^-1
Attachment frequency after: 4.500e+03 s^-1
Wall-loss frequency per electron, held fixed: 1.500e+04 s^-1
Ionization frequency before: 6.000e+04 s^-1
Ionization frequency after: 1.950e+04 s^-1
Local exponent before: 0.5263 (no unit)
Local exponent after: 0.5822 (no unit)
Result with dominant first-order loss: 0.9000 (no unit)
Electron-detachment coefficient: 1.00e-08 cm^3/s
Electron-detachment frequency: 100.00 s^-1
New alpha with electron detachment: 2.4887 (no unit)
First-order loss giving new alpha 2: 1363.6 s^-1
Parabolic-profile factor: 1.2000 (no unit)
New mean alpha if profile keeps its shape: 2.5873 (no unit)
New alpha if K after is halved: 1.6794 (no unit)
New alpha if K after is doubled: 3.7720 (no unit)
Effective ionization energy: 14.0 eV
Electron temperature after, if diluent ionizes alike: 2.42 eV
Negative-ion temperature: 0.0431 eV
Negative-ion wall escape factor: 5.77e-31 (no unit)
success
```
